# Mean Emission Energy and Nottingham Inversion with a Linearized Tunnelling Exponent: test program

```python
"""
Nottingham effect with a linearized tunnelling exponent.

Result under test: if the transmission is D(W) = D_F exp(W/d), the emitted
electrons have the mean total energy
    <eps> = -pi kT cot(pi kT/d),   0 < kT < d,
measured from the chemical potential mu. Replacement electrons enter at mu,
so the heat per emitted electron is -<eps>: heating for kT < d/2, cooling above.

Symbols: W normal energy, K lateral kinetic energy, eps = W + K, d decay energy,
G tunnelling exponent, H = work function - W (barrier height without image force).
Energies in eV, lengths in nm, fields in V/nm, temperatures in K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq, root
from scipy.special import expit, airy, hyp2f1

k_B = const.k / const.e
g = 2 * np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9   # eV^-1/2 nm^-1
image = const.e / (16 * np.pi * const.epsilon_0) * 1e9         # eV nm
supply = 4 * np.pi * const.m_e * const.e**3 / const.h**3       # A m^-2 eV^-2

work_function = 4.5
field = 4.0
fermi_energy = 8.0
tip_radius = 100.0       # nm
cone_half_angle = 0.1    # rad
resistivity = 3.0e-7     # ohm m, rough value for a hot metal


def mean_energy(kT, d):
    return -np.pi * kT / np.tan(np.pi * kT / d)


# ---- Test 1: flux integrals in momentum space, from the definition ----
nodes, weights = np.polynomial.legendre.leggauss(700)


def momentum_averages(kT, d):
    """Flux integral (eV^2), mean total energy, mean lateral energy."""
    e_top = 40 / (1 / kT - 1 / d)
    half = 0.5 * np.sqrt(fermi_energy + e_top)
    p = half * (nodes + 1)                 # momentum in units sqrt(2m eV)
    w = half * weights
    normal = p[:, None]**2 - fermi_energy
    lateral = p[None, :]**2
    total = normal + lateral
    # velocity times phase-space volume: (2 p_z dp_z)(2 p_t dp_t)
    measure = np.outer(2 * p * w, 2 * p * w)
    rate = measure * np.exp(normal / d) * expit(-total / kT)
    flux = rate.sum()
    return flux, (rate * total).sum() / flux, (rate * lateral).sum() / flux


d_test = 0.2
test_rows = []
for ratio in (0.25, 0.5, 0.75):
    kT = ratio * d_test
    flux, mean_total, mean_lateral = momentum_averages(kT, d_test)
    assert abs(mean_total - mean_energy(kT, d_test)) < 1e-6
    assert abs(mean_lateral - d_test) < 1e-6
    flux_ratio = flux / d_test**2
    assert abs(flux_ratio - np.pi * ratio / np.sin(np.pi * ratio)) < 1e-6
    test_rows.append((ratio, mean_total, mean_energy(kT, d_test), flux_ratio))

step = 0.001
slope = (momentum_averages(0.5 * d_test + step, d_test)[1]
         - momentum_averages(0.5 * d_test - step, d_test)[1]) / (2 * step)
assert abs(slope / (np.pi**2 / 2) - 1) < 1e-3
# Cold limit; the next term of the series is of relative order (kT/d)^4.
cold_kT = 0.1 * d_test
cold_series = -d_test + np.pi**2 * cold_kT**2 / (3 * d_test)
assert abs(momentum_averages(cold_kT, d_test)[1] - cold_series) < 1e-3 * d_test

# ---- Test 2: emission and refilling at mu, then re-equilibration ----
levels = np.linspace(-fermi_energy, 16, 24001)
density = np.sqrt(levels + fermi_energy)


def number_and_energy(mu, kT):
    filled = density * expit(-(levels - mu) / kT)
    return np.array([trapezoid(filled, levels),
                     trapezoid(filled * levels, levels)])


def temperature_change(ratio, emitted=1e-3):
    kT = ratio * d_test
    spectrum = np.exp(levels / d_test) * expit(-levels / kT)
    spectrum *= emitted / trapezoid(spectrum, levels)
    target = number_and_energy(0.0, kT)
    target[1] -= trapezoid(spectrum * levels, levels)
    found = root(lambda y: number_and_energy(y[0], y[1]) - target, [0.0, kT])
    assert np.max(np.abs(found.fun)) < 1e-9
    capacity = np.pi**2 / 3 * np.sqrt(fermi_energy) * kT
    return found.x[1] - kT, -emitted * mean_energy(kT, d_test) / capacity


warm, warm_expected = temperature_change(0.3)
cool, cool_expected = temperature_change(0.7)
neutral, _ = temperature_change(0.5)
assert warm > 0 > cool
assert abs(warm / warm_expected - 1) < 1e-2
assert abs(cool / cool_expected - 1) < 1e-2
assert abs(neutral) < 1e-3 * warm

# ---- Image-rounded barrier H - F x - image/x ----
n_cheb = 200
angle = np.arange(1, n_cheb + 1) * np.pi / (n_cheb + 1)
cheb_t = np.cos(angle)
cheb_w = np.pi / (n_cheb + 1) * np.sin(angle)**2


def exponent(H):
    """Tunnelling exponent; turning points become complex above the top."""
    H = np.atleast_1d(np.asarray(H, dtype=float))
    centre = H / (2 * field)
    r2 = centre**2 - image / field
    r = np.sqrt(r2.astype(complex))
    path = centre[:, None] + r[:, None] * cheb_t
    return g * np.sqrt(field) * r2 * ((cheb_w / np.sqrt(path)).sum(axis=1)).real


centre = work_function / (2 * field)
r_fermi = np.sqrt(centre**2 - image / field)
x_in, x_out = centre - r_fermi, centre + r_fermi
G_direct = g * quad(lambda x: np.sqrt(max(
    work_function - field * x - image / x, 0.0)), x_in, x_out, limit=200)[0]
G_fermi = exponent(work_function)[0]
assert abs(G_fermi / G_direct - 1) < 1e-6
top_lowering = np.sqrt(4 * image * field)
barrier_top = work_function - top_lowering
# Above and below the top: compare with the hypergeometric form of the same exponent.
for H in (0.8 * top_lowering, 1.5 * top_lowering):
    u = 1 - (top_lowering / H)**2
    v = 3 * np.pi / (8 * np.sqrt(2)) * u * hyp2f1(0.25, 0.75, 2, u)
    assert abs(exponent(H)[0] / (2 * g * H**1.5 / (3 * field) * v) - 1) < 1e-6

# Decay energy: integral of 1/sqrt(V-E), with x = centre + r sin(theta).
inverse_d = g / (2 * np.sqrt(field)) * quad(
    lambda th: np.sqrt(centre + r_fermi * np.sin(th)), -np.pi / 2, np.pi / 2)[0]
d = 1 / inverse_d
dH = 1e-3
numeric_slope = (exponent(work_function + dH)[0]
                 - exponent(work_function - dH)[0]) / (2 * dH)
assert abs(numeric_slope * d - 1) < 1e-5
T_linear = d / (2 * k_B)


# ---- Full barrier: semiclassical transmission, no linearization ----
def barrier_table(n):
    eps = np.linspace(-fermi_energy, work_function, n)
    D = expit(-exponent(work_function - eps))
    return eps, D, cumulative_trapezoid(D, eps, initial=0)


def full_result(T, table):
    """Mean total energy (eV) and current density (A/m^2)."""
    eps, _, open_channels = table
    rate = open_channels * expit(-eps / (k_B * T))
    flux = trapezoid(rate, eps)
    return trapezoid(rate * eps, eps) / flux, supply * flux


def inversion(table):
    return brentq(lambda T: full_result(T, table)[0],
                  0.7 * T_linear, 1.3 * T_linear)


fine = barrier_table(5001)
T_full = inversion(fine)
mesh_shift = T_full - inversion(barrier_table(2501))
assert abs(mesh_shift) < 1.0
assert abs(T_full / T_linear - 1) < 0.10

area = np.pi * (tip_radius * 1e-9)**2
J_full = full_result(T_linear, fine)[1]
J_linear = supply * d**2 * np.exp(-G_fermi) * np.pi / 2
assert abs(J_linear / J_full - 1) < 0.15

temperatures = (300.0, 700.0, 1000.0, 1300.0)
rows = []
for T in temperatures:
    mean_full, J = full_result(T, fine)
    current = J * area
    rows.append((T, mean_energy(k_B * T, d), mean_full,
                 current * 1e6, -current * mean_full * 1e6))
assert rows[0][2] < 0 < rows[-1][2]


def fraction_over_top(T):
    eps, D, _ = fine
    kT = k_B * T
    normal_flux = D * kT * np.logaddexp(0, -eps / kT)
    above = eps > barrier_top
    return trapezoid(normal_flux[above], eps[above]) / trapezoid(normal_flux, eps)


# ---- Prefactor: exact scattering at a step followed by a triangular barrier ----
# This is no estimate for the image-rounded barrier, where the wave equation can
# change 1/d by several per cent, depending on the potential near the surface.
def triangular_transmission(W):
    """W is the normal energy counted from the band bottom."""
    H = fermi_energy + work_function - W
    alpha = (g**2 / 4 * field)**(1 / 3)
    ai, aip, bi, bip = airy(alpha * H / field)
    psi, dpsi = bi + 1j * ai, -alpha * (bip + 1j * aip)
    wave = g / 2 * np.sqrt(W)
    incident = 0.5 * (psi - 1j * dpsi / wave)
    return alpha / np.pi / (wave * abs(incident)**2)


exact_slope = (np.log(triangular_transmission(fermi_energy + dH))
               - np.log(triangular_transmission(fermi_energy - dH))) / (2 * dH)
triangular_slope = g * np.sqrt(work_function) / field
prefactor_change = exact_slope / triangular_slope - 1
assert abs(prefactor_change) < 0.05

# ---- Replacement energy: free electrons with constant relaxation time ----
kT_inv = d / 2
band = np.linspace(-fermi_energy, 40 * kT_inv, 20001)
window = expit(band / kT_inv) * expit(-band / kT_inv)
conduct = (band + fermi_energy)**1.5 * window
offset = trapezoid(conduct * band, band) / trapezoid(conduct, band)
offset_formula = np.pi**2 / 2 * kT_inv**2 / fermi_energy
assert abs(offset / offset_formula - 1) < 0.02
offset_shift = offset / (np.pi**2 / 2) / k_B

# ---- Resistive drop along the tip cone ----
r0, tangent = tip_radius * 1e-9, np.tan(cone_half_angle)
cone_resistance = resistivity / (np.pi * r0 * tangent)
# Integrate over s = r0/(r0 + z tangent), from the far end to the apex.
cone_numeric = quad(lambda s: resistivity / (np.pi * (r0 / s)**2)
                    * r0 / (tangent * s**2), 0, 1)[0]
assert abs(cone_numeric / cone_resistance - 1) < 1e-8
drop = cone_resistance * J_full * area

# ---- Output ----
print("TEST CASE: d = %.3f eV" % d_test)
for ratio, numeric, formula, flux_ratio in test_rows:
    print("kT/d %.2f: mean energy numeric %.5f, formula %.5f eV; J(T)/J(0) %.4f"
          % (ratio, numeric + 0.0, formula + 0.0, flux_ratio))
print("slope of mean energy against kT at inversion: %.4f" % slope)
print("refilled gas, change of kT at kT/d = 0.3: %.3e eV" % warm)
print("refilled gas, change of kT at kT/d = 0.7: %.3e eV" % cool)
print("EXAMPLE: heated field-emission tip")
print("work function: %.2f eV" % work_function)
print("field: %.2f V/nm" % field)
print("Fermi energy: %.2f eV" % fermi_energy)
print("barrier top above mu: %.3f eV" % barrier_top)
print("turning points at mu: %.4f and %.4f nm" % (x_in, x_out))
print("tunnelling exponent G at mu: %.3f" % G_fermi)
print("decay energy d: %.4f eV" % d)
print("inversion kT = d/2: %.4f eV" % kT_inv)
print("inversion temperature, linearized: %.1f K" % T_linear)
print("inversion temperature, full barrier (semiclassical): %.1f K" % T_full)
print("shift of the latter on halving the mesh step: %.3f K" % mesh_shift)
print("emitting area: pi r^2 with r = %.0f nm" % tip_radius)
for T, linear, full, current, heat in rows:
    print("T %.0f K: mean linear %.4f, full %.4f eV; I %.3f uA; heat %.4f uW"
          % (T, linear, full, current, heat))
print("current density at linearized inversion, full: %.3e A/cm2" % (J_full / 1e4))
print("same, linearized: %.3e A/cm2" % (J_linear / 1e4))
print("NEGLECTED EFFECTS")
print("band-bottom factor exp(-E_F/d): %.1e" % np.exp(-fermi_energy / d))
print("current over barrier top at linearized inversion: %.2e of total"
      % fraction_over_top(T_linear))
print("current over barrier top at %.0f K: %.2e of total"
      % (temperatures[-1], fraction_over_top(temperatures[-1])))
print("change of 1/d by prefactor (triangular barrier): %.2f %%"
      % (100 * prefactor_change))
print("replacement energy above mu at inversion: %.5f eV" % offset)
print("resulting shift of inversion temperature: %.1f K" % offset_shift)
print("cone half-angle: %.2f rad" % cone_half_angle)
print("resistivity: %.1f uOhm cm" % (resistivity * 1e8))
print("cone resistance: %.2f ohm" % cone_resistance)
print("resistive heat per electron at inversion: %.2e eV" % drop)
print("success")
```

Output:

```
TEST CASE: d = 0.200 eV
kT/d 0.25: mean energy numeric -0.15708, formula -0.15708 eV; J(T)/J(0) 1.1107
kT/d 0.50: mean energy numeric 0.00000, formula -0.00000 eV; J(T)/J(0) 1.5708
kT/d 0.75: mean energy numeric 0.47124, formula 0.47124 eV; J(T)/J(0) 3.3322
slope of mean energy against kT at inversion: 4.9352
refilled gas, change of kT at kT/d = 0.3: 2.448e-04 eV
refilled gas, change of kT at kT/d = 0.7: -2.457e-04 eV
EXAMPLE: heated field-emission tip
work function: 4.50 eV
field: 4.00 V/nm
Fermi energy: 8.00 eV
barrier top above mu: 2.100 eV
turning points at mu: 0.0867 and 1.0383 nm
tunnelling exponent G at mu: 10.658
decay energy d: 0.1756 eV
inversion kT = d/2: 0.0878 eV
inversion temperature, linearized: 1018.8 K
inversion temperature, full barrier (semiclassical): 1003.0 K
shift of the latter on halving the mesh step: -0.002 K
emitting area: pi r^2 with r = 100 nm
T 300 K: mean linear -0.1629, full -0.1548 eV; I 3.649 uA; heat 0.5650 uW
T 700 K: mean linear -0.1015, full -0.0929 eV; I 4.338 uA; heat 0.4031 uW
T 1000 K: mean linear -0.0079, full -0.0012 eV; I 5.486 uA; heat 0.0065 uW
T 1300 K: mean linear 0.1629, full 0.1520 eV; I 7.769 uA; heat -1.1811 uW
current density at linearized inversion, full: 1.778e+04 A/cm2
same, linearized: 1.843e+04 A/cm2
NEGLECTED EFFECTS
band-bottom factor exp(-E_F/d): 1.6e-20
current over barrier top at linearized inversion: 1.65e-07 of total
current over barrier top at 1300 K: 3.56e-05 of total
change of 1/d by prefactor (triangular barrier): -0.98 %
replacement energy above mu at inversion: 0.00475 eV
resulting shift of inversion temperature: 11.2 K
cone half-angle: 0.10 rad
resistivity: 30.0 uOhm cm
cone resistance: 9.52 ohm
resistive heat per electron at inversion: 5.32e-05 eV
success
```
